# Thermal diffusion of a rigid massless skyrmion and its low-damping limit: a program that tests the result

```python
# Diffusion of a rigid massless skyrmion (stochastic Thiele equation).
# Result under test:  D_R = kT*f / (G^2 + f^2),  f = alpha*Ms*t*d/gamma,
#                     G = 4*pi*Q*Ms*t/gamma,
# so D_R -> 0 as alpha -> 0 when Q is not zero and the noise is thermal.
# alpha: Gilbert damping, Ms: saturation magnetization, t: film thickness,
# gamma: gyromagnetic ratio, Q: topological charge,
# d: half the integral of |grad m|^2 over the plane.
# SI units inside; profile parameters (radius, wall width) are in nm.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import minimize, minimize_scalar

rng = np.random.default_rng(12345)
gamma = const.physical_constants["electron gyromag. ratio"][0]
nm = 1e-9

# Rough typical values for an ultrathin Co film on a heavy metal.
# The stray field enters only as a local anisotropy, through K_eff; its
# nonlocal part, left out here, would enlarge the skyrmion and raise D_R.
T = 300.0
Ms = 1.0e6
thick = 1.0 * nm
A_ex = 12e-12
K_eff = 0.37e6
dmi = 2.2e-3
alpha0 = 0.1
kT = const.k * T


def diffusion(friction, gyro, thermal):
    """Closed formula under test."""
    return thermal * friction / (gyro**2 + friction**2)


def thiele_matrix(friction, gyro):
    return np.array([[friction, -gyro], [gyro, friction]])


def cross(a, b):
    return np.array([a[1]*b[2] - a[2]*b[1],
                     a[2]*b[0] - a[0]*b[2],
                     a[0]*b[1] - a[1]*b[0]])


# ---------- skyrmion profile by energy minimization ----------
dr = 0.05 * nm
r_mid = (np.arange(3000) + 0.5) * dr


def polar(r, p):
    R, w = p[0] * nm, p[1] * nm
    return 2 * np.arctan2(np.sinh(R / w), np.sinh(r / w))


def polar_slope(r, p):
    R, w = p[0] * nm, p[1] * nm
    S, s = np.sinh(R / w), np.sinh(r / w)
    return -2 * S * np.cosh(r / w) / (w * (s**2 + S**2))


def energy(p):
    th, dth = polar(r_mid, p), polar_slope(r_mid, p)
    sn, cs = np.sin(th), np.cos(th)
    dens = (A_ex * (dth**2 + sn**2 / r_mid**2) + K_eff * sn**2
            + dmi * (dth + sn * cs / r_mid))
    return 2 * np.pi * thick * np.sum(dens * r_mid) * dr


def shape_factor(p):
    th, dth = polar(r_mid, p), polar_slope(r_mid, p)
    return np.pi * np.sum((dth**2 + np.sin(th)**2 / r_mid**2) * r_mid) * dr


fit = minimize(lambda p: energy(p) / kT, [8.0, 5.0], method="Nelder-Mead",
               options={"xatol": 1e-6, "fatol": 1e-10, "maxiter": 2000})
assert fit.success
best = fit.x
d_shape = shape_factor(best)
assert d_shape >= 4 * np.pi          # lower bound for |Q| = 1

# Full radial Euler-Lagrange solution as a check on the trial profile
width0 = np.sqrt(A_ex / K_eff)
dmi_red = dmi * width0 / A_ex
u = np.linspace(1e-3, 15, 600)


def radial_equation(x, y):
    return np.vstack([y[1], -y[1]/x + np.sin(2*y[0])/(2*x**2)
                      + np.sin(2*y[0])/2 - dmi_red*np.sin(y[0])**2/x])


def radial_ends(left, right):
    return np.array([left[1]*u[0] - (left[0] - np.pi), right[0]])


guess = np.vstack([polar(u*width0, best), polar_slope(u*width0, best)*width0])
full = solve_bvp(radial_equation, radial_ends, u, guess, tol=1e-6,
                 max_nodes=20000)
assert full.success
uf = np.linspace(u[0], u[-1], 20001)
th_f, dth_f = full.sol(uf)
assert abs(th_f[0] - np.pi) < 0.01
dens_f = (dth_f**2 + np.sin(th_f)**2 / uf**2) * uf
d_full = np.pi * np.sum((dens_f[1:] + dens_f[:-1]) / 2 * np.diff(uf))
R_full = uf[np.argmin(abs(th_f - np.pi/2))] * width0 / nm
assert abs(d_full / d_shape - 1) < 0.03   # trial-profile error

# ---------- two-dimensional texture ----------
cell = 1.0 * nm
axis = (np.arange(120) - 59.5) * cell
X, Y = np.meshgrid(axis, axis, indexing="ij")


def texture(x, y):
    r = np.hypot(x, y)
    th = polar(r, best)
    return np.array([np.sin(th)*x/r, np.sin(th)*y/r, np.cos(th)])


def warped(x, y):
    """Deformed skyrmion without inversion symmetry."""
    b = 8 * nm
    bump = 4 * nm * np.exp(-((x - b)**2 + (y - b/2)**2) / (2 * b**2))
    return texture(x + bump, y + 0.5 * bump)


def derivative(f, i, h):
    sx, sy = (h, 0.0) if i == 0 else (0.0, h)
    return lambda x, y: (f(x+sx, y+sy) - f(x-sx, y-sy)) / (2*h)


m = texture(X, Y)
grad = [derivative(texture, i, 0.01*nm)(X, Y) for i in (0, 1)]
Q = np.sum(m * cross(grad[0], grad[1])) * cell**2 / (4*np.pi)
assert abs(Q + 1) < 1e-3
G = 4 * np.pi * round(Q) * Ms * thick / gamma
diss = Ms * thick * d_shape / gamma

# Field needed for rigid motion, then its projection: the Thiele force
V = np.array([3.0, -7.0])
mdot = -(V[0]*grad[0] + V[1]*grad[1])
B = (cross(m, mdot) + alpha0*mdot) / gamma
llg_error = mdot + gamma*cross(m, B) - alpha0*cross(m, mdot)
assert np.max(abs(llg_error)) < 1e-4 * np.max(abs(mdot))
force = np.array([-Ms*thick*np.sum(B*g)*cell**2 for g in grad])
thiele = G*np.array([-V[1], V[0]]) + alpha0*diss*V
assert np.allclose(force, thiele, rtol=0, atol=1e-3*np.linalg.norm(thiele))

# Noise-induced drift integrals vanish even without inversion symmetry
h2 = 0.05 * nm
first = [derivative(warped, i, h2) for i in (0, 1)]
first_val = [f(X, Y) for f in first]
drift_ratio = 0.0
for k in (0, 1):
    for a in (0, 1):
        second = derivative(first[a], k, h2)(X, Y)
        for b in (0, 1):
            prod = np.sum(second * first_val[b], axis=0)
            drift_ratio = max(drift_ratio, abs(prod.sum())/abs(prod).sum())
assert drift_ratio < 1e-3

# ---------- thermal field strength: macrospin reaches Boltzmann ----------
# units: gamma = field = 1; x_b = moment*field/kT
x_b, damp, dt, n_spin = 2.0, 0.5, 0.02, 4000
spins = np.zeros((3, n_spin))
spins[2] = 1.0


def increment(s, impulse):
    c = cross(s, impulse)
    return -(c + damp*cross(s, c)) / (1 + damp**2)


collected = []
for step in range(1500):
    impulse = np.sqrt(2*damp/x_b*dt) * rng.standard_normal((3, n_spin))
    impulse[2] += dt
    k1 = increment(spins, impulse)
    k2 = increment(spins + k1, impulse)
    spins = spins + 0.5*(k1 + k2)
    spins /= np.sqrt(np.sum(spins**2, axis=0))
    if step >= 500:
        collected.append(spins[2].mean())
mz_sim = np.mean(collected)
mz_boltz = 1/np.tanh(x_b) - 1/x_b
assert abs(mz_sim - mz_boltz) < 0.015     # sampling and step-size error

# ---------- random cell fields carried through to displacement ----------
cell2 = 2 * cell
proj = np.array([g[:, ::2, ::2].ravel() for g in grad])
z = np.vstack([rng.standard_normal((200, proj.shape[1])) @ proj.T
               for _ in range(30)])
tau = 1e-12
D_mc = {}
for al in (1.0, alpha0, 0.01):
    b_std = np.sqrt(2*al*kT / (gamma*Ms*thick*cell2**2*tau))
    xi = -Ms * thick * cell2**2 * b_std * z
    step_R = np.linalg.solve(thiele_matrix(al*diss, G), xi.T) * tau
    D_mc[al] = np.mean(np.sum(step_R**2, axis=0)) / (4*tau)
    # 6000 samples: relative sampling error about 1.3 percent
    assert abs(D_mc[al] / diffusion(al*diss, G, kT) - 1) < 0.06

# ---------- harmonic trap: equipartition whatever the gyrotropic term ----
for gyro in (0.0, 1.3, -5.0):
    fr, spring, th_e = 0.4, 2.0, 0.7
    inv = np.linalg.inv(thiele_matrix(fr, gyro))
    cov = solve_continuous_lyapunov(-spring*inv, -2*th_e*fr*inv @ inv.T)
    assert np.allclose(cov, th_e/spring*np.eye(2), atol=1e-10)

# ---------- symbolic inversion and limits ----------
a_s, d_s, g_s, k_s, S_s = sp.symbols("a d g k S", positive=True)
M_inv = sp.Matrix([[a_s*d_s, -g_s], [g_s, a_s*d_s]]).inv()
D_sym = (M_inv * (k_s*a_s*d_s) * M_inv.T).applyfunc(sp.simplify)
assert sp.simplify(D_sym[0, 0] - diffusion(a_s*d_s, g_s, k_s)) == 0
assert sp.simplify(D_sym[1, 1] - D_sym[0, 0]) == 0
assert D_sym[0, 1] == 0
assert sp.limit(D_sym[0, 0], a_s, 0, "+") == 0
slope = sp.limit(D_sym[0, 0]/a_s, a_s, 0, "+")
assert sp.simplify(slope - k_s*d_s/g_s**2) == 0
assert sp.limit(D_sym[0, 0].subs(g_s, 0), a_s, 0, "+") == sp.oo
D_fixed = sp.simplify((M_inv * (S_s/2) * M_inv.T)[0, 0])
assert sp.simplify(sp.limit(D_fixed, a_s, 0, "+") - S_s/(2*g_s**2)) == 0


# ---------- maximum over damping, from the numerical matrix ----------
def D_matrix(al):
    inv = np.linalg.inv(thiele_matrix(al*diss, G))
    return (kT*al*diss * inv @ inv.T)[0, 0]


peak = minimize_scalar(lambda al: -D_matrix(al)*1e8, bounds=(0.01, 5),
                       method="bounded", options={"xatol": 1e-8})
alpha_peak, D_peak = peak.x, D_matrix(peak.x)
assert abs(alpha_peak*diss/abs(G) - 1) < 1e-3
assert abs(D_peak / (kT/(2*abs(G))) - 1) < 1e-6

# ---------- a mass leaves long-time diffusion unchanged ----------
fr, gyro = 0.5, 1.3
for mass in (0.5, 1.0):
    drift = np.zeros((4, 4))
    drift[:2, 2:] = np.eye(2)
    drift[2:, 2:] = -thiele_matrix(fr, gyro) / mass
    noise = np.diag([0, 0, 2*fr/mass**2, 2*fr/mass**2])

    def cov_rate(_, c):
        c = c.reshape(4, 4)
        return (drift @ c + c @ drift.T + noise).ravel()

    run = solve_ivp(cov_rate, (0, 60), np.zeros(16), rtol=1e-9, atol=1e-11)
    late = cov_rate(0, run.y[:, -1])[0] / 2
    assert abs(late / diffusion(fr, gyro, 1.0) - 1) < 1e-4

# ---------- neglected effects, for the example's own numbers ----------
hs = 0.05
hess = np.zeros((2, 2))
unit = np.eye(2) * hs
for i in (0, 1):
    for j in (0, 1):
        hess[i, j] = (energy(best+unit[i]+unit[j]) - energy(best+unit[i]-unit[j])
                      - energy(best-unit[i]+unit[j])
                      + energy(best-unit[i]-unit[j])) / (4*hs**2*kT)
assert np.all(np.linalg.eigvalsh(hess) > 0)
spread = np.linalg.inv(hess)
dR = np.sqrt(spread[0, 0])
shift = np.array([dR, spread[1, 0]/dR])
D_big, D_small = [diffusion(alpha0*Ms*thick*shape_factor(p)/gamma, G, kT)
                  for p in (best + shift, best - shift)]

E_top = 8 * np.pi * A_ex * thick      # continuum energy at zero radius
assert abs(energy([0.2, best[1]]) / E_top - 1) < 0.05
barrier = (E_top - energy(best)) / kT

K_u = K_eff + const.mu_0 * Ms**2 / 2
K_spread, grain = 0.02, 10            # relative spread; grain side in cells
sin2 = 1 - m[2]**2
sums = []
for i in range(0, grain, 2):
    for j in range(0, grain, 2):
        blocks = np.roll(sin2, (i, j), axis=(0, 1))
        blocks = blocks.reshape(12, grain, 12, grain).sum(axis=(1, 3))
        sums.append(np.sum((blocks*cell**2)**2))
pin = K_spread * K_u * thick * np.sqrt(np.mean(sums)) / kT

omega = gamma * 2 * K_eff / Ms
D0 = diffusion(alpha0*diss, G, kT)
um2 = 1e12

# ---------- output ----------
print("INPUTS (rough values, Co film on heavy metal)")
print(f"temperature                     {T:.0f} K")
print(f"saturation magnetization        {Ms/1e3:.0f} kA/m")
print(f"film thickness                  {thick/nm:.1f} nm")
print(f"exchange stiffness              {A_ex*1e12:.1f} pJ/m")
print(f"effective anisotropy            {K_eff/1e6:.2f} MJ/m3")
print(f"interfacial DMI                 {dmi*1e3:.1f} mJ/m2")
print(f"Gilbert damping                 {alpha0:.2f}")
print(f"gyromagnetic ratio              {gamma:.4e} 1/(s T)")
print(f"thermal energy kT               {kT:.4e} J")
print("PROFILE")
print(f"radius (trial)                  {best[0]:.2f} nm")
print(f"wall width parameter (trial)    {best[1]:.2f} nm")
print(f"radius (full radial equation)   {R_full:.2f} nm")
print(f"charge Q (2D sum)               {Q:.4f}")
print(f"shape factor d (trial)          {d_shape:.3f}")
print(f"shape factor d (full equation)  {d_full:.3f}")
print(f"d/(4 pi)                        {d_shape/(4*np.pi):.4f}")
print("DIFFUSION")
print(f"gyrotropic constant G           {G:.4e} kg/s")
print(f"friction alpha*D                {alpha0*diss:.4e} kg/s")
print(f"friction/|G|                    {alpha0*diss/abs(G):.4f}")
print(f"D_R                             {D0*um2:.0f} um2/s")
print(f"D_R                             {D0*1e4:.3e} cm2/s")
print(f"D_R from sampled random fields  {D_mc[alpha0]*um2:.0f} um2/s")
print(f"time for 100 nm rms             {(100*nm)**2/(4*D0)*1e6:.3f} us")
print(f"damping at maximum D_R          {alpha_peak:.3f}")
print(f"maximum D_R                     {D_peak*um2:.0f} um2/s")
print("alpha    D_R (um2/s)    same with G=0 (um2/s)")
for al in (0.3, 0.1, 0.03, 0.01, 0.003, 0.001):
    with_g = diffusion(al*diss, G, kT) * um2
    no_g = diffusion(al*diss, 0.0, kT) * um2
    print(f"{al:<8.3f} {with_g:<14.1f} {no_g:.3e}")
print("CHECK VALUES")
print(f"macrospin mean mz, simulated    {mz_sim:.4f}")
print(f"macrospin mean mz, Boltzmann    {mz_boltz:.4f}")
print(f"drift integral, relative size   {drift_ratio:.1e}")
print("NEGLECTED EFFECTS")
print(f"thermal rms change of radius    {dR:.2f} nm")
print(f"D_R at radius + rms             {D_big*um2:.0f} um2/s")
print(f"D_R at radius - rms             {D_small*um2:.0f} um2/s")
print(f"assumed anisotropy spread       {100*K_spread:.0f} %")
print(f"assumed side of square grains   {grain*cell/nm:.0f} nm")
print(f"rms pinning energy              {pin:.2f} kT")
print(f"continuum collapse barrier      {barrier:.1f} kT")
print(f"magnon gap frequency            {omega/(2*np.pi)/1e9:.1f} GHz")
print(f"gap energy / kT                 {const.hbar*omega/kT:.2e}")
print(f"inverse gap (angular)           {1e12/omega:.2f} ps")
print(f"rms displacement in that time   {np.sqrt(4*D0/omega)/nm:.2f} nm")
print("every check passed")
```

It prints:

```
INPUTS (rough values, Co film on heavy metal)
temperature                     300 K
saturation magnetization        1000 kA/m
film thickness                  1.0 nm
exchange stiffness              12.0 pJ/m
effective anisotropy            0.37 MJ/m3
interfacial DMI                 2.2 mJ/m2
Gilbert damping                 0.10
gyromagnetic ratio              1.7609e+11 1/(s T)
thermal energy kT               4.1419e-21 J
PROFILE
radius (trial)                  9.33 nm
wall width parameter (trial)    4.87 nm
radius (full radial equation)   9.34 nm
charge Q (2D sum)               -1.0000
shape factor d (trial)          16.497
shape factor d (full equation)  16.494
d/(4 pi)                        1.3128
DIFFUSION
gyrotropic constant G           -7.1365e-14 kg/s
friction alpha*D                9.3685e-15 kg/s
friction/|G|                    0.1313
D_R                             7490 um2/s
D_R                             7.490e-05 cm2/s
D_R from sampled random fields  7491 um2/s
time for 100 nm rms             0.334 us
damping at maximum D_R          0.762
maximum D_R                     29019 um2/s
alpha    D_R (um2/s)    same with G=0 (um2/s)
0.300    19788.2        1.474e+05
0.100    7490.0         4.421e+05
0.030    2282.2         1.474e+06
0.010    761.8          4.421e+06
0.003    228.6          1.474e+07
0.001    76.2           4.421e+07
CHECK VALUES
macrospin mean mz, simulated    0.5386
macrospin mean mz, Boltzmann    0.5373
drift integral, relative size   2.5e-13
NEGLECTED EFFECTS
thermal rms change of radius    1.85 nm
D_R at radius + rms             8027 um2/s
D_R at radius - rms             6989 um2/s
assumed anisotropy spread       2 %
assumed side of square grains   10 nm
rms pinning energy              0.82 kT
continuum collapse barrier      26.8 kT
magnon gap frequency            20.7 GHz
gap energy / kT                 3.32e-03
inverse gap (angular)           7.67 ps
rms displacement in that time   0.48 nm
every check passed
```
